**Electric and displacement fields in the multipolar gauge**

The program tests that $F=i\omega A_0(a-a^\dagger)$ represents $4\pi D_\perp$ after the PZW transformation, so that $E_\perp=F-4\pi P_\perp$. Here $a$ is the photon lowering operator, $\omega$ the mode frequency, $A_0$ the amplitude of the vector potential at the molecule, and $P_\perp$ the transverse polarization, equal to $d/V$ for a dipole $d$ in one mode of effective volume $V$. The Coulomb-gauge and multipolar Hamiltonians of an asymmetric one-electron model are diagonalized separately, and the program asserts that their two lowest energies agree and that the PZW operator links their states. It also asserts that the corrected field has zero mean in the ground state, reproduces the Coulomb-gauge rms field, photon number and transition amplitude, and gives the force on the electron. Further assertions cover the field shift at a second point for two modes and the relation $4\pi P_\perp=4\pi P+E_\parallel$ for a Gaussian dipole. The output shows a multipolar mean of $F$ of 0.00592 atomic units where the mean of $E_\perp$ is zero to rounding error. It also shows that $F$ overstates the lowest transition amplitude of the electric field by 33%. Both figures belong to the model's mode volume of 1000 bohr$^3$, which is far below the cube of half a wavelength, and are not typical of an ordinary cavity.

## Numerical verification

```python
"""
Result under test: in the multipolar (PZW) picture the operator
    F = i*omega*A0*(a - a^dagger)
is 4*pi*D_perp, and the transverse electric field is E = F - 4*pi*P_perp.
Hartree atomic units, epsilon_0 = 1/(4*pi).
x, p : electron position and momentum (charge -1); fixed charge +1 at x = 0
d = -x : dipole;  A = A0*(a + a^dagger) : vector potential at the molecule
volume : effective mode volume; one-mode P_perp at the molecule = d/volume
Coulomb and multipolar Hamiltonians are diagonalized independently.
"""
import numpy as np
from scipy.linalg import eigh, expm
from scipy.special import erf
from scipy.constants import physical_constants, fine_structure

pi = np.pi


def lowering(n):
    return np.diag(np.sqrt(np.arange(1.0, n)), 1)


# ---------- one electron and one mode ----------
omega, volume = 0.5, 1000.0
A0 = np.sqrt(2 * pi / (omega * volume))
n_mat, n_ph, pad = 36, 16, 8
basis_freq = 0.5

# products are formed in a larger basis and then cut
b = lowering(n_mat + pad)
xb = (b + b.T) / np.sqrt(2 * basis_freq)
pb = 1j * np.sqrt(basis_freq / 2) * (b.T - b)
x2b = xb @ xb
cut = slice(0, n_mat)
x, p, x2 = (m[cut, cut] for m in (xb, pb, x2b))
h_mat = (pb @ pb / 2 + x2b / 8 + x2b @ xb / 20 + x2b @ x2b / 100)[cut, cut]
slope = (xb / 4 + 3 * x2b / 20 + x2b @ xb / 25)[cut, cut]

ab = lowering(n_ph + pad)
Ab = A0 * (ab + ab.T)
A = Ab[:n_ph, :n_ph]
A_sq = (Ab @ Ab)[:n_ph, :n_ph]
a = lowering(n_ph)
number = np.diag(np.arange(n_ph, dtype=float))
F = 1j * omega * A0 * (a - a.T)
I_m, I_p = np.eye(n_mat), np.eye(n_ph)

H_coul = (np.kron(h_mat, I_p) + np.kron(p, A)
          + np.kron(I_m, A_sq / 2 + omega * number))
H_no_d2 = (np.kron(h_mat, I_p) + np.kron(x, F)
           + np.kron(I_m, omega * number))
H_mult = H_no_d2 + (2 * pi / volume) * np.kron(x2, I_p)

eC, vC = eigh(H_coul, subset_by_index=[0, 1])
eM, vM = eigh(H_mult, subset_by_index=[0, 1])
eN = eigh(H_no_d2, eigvals_only=True, subset_by_index=[0, 0])
assert np.allclose(eC, eM, atol=1e-7)
assert abs(eN[0] - eM[0]) > 1e-4

# the PZW operator, applied in the eigenbasis of x and A, links the states
x_val, x_vec = np.linalg.eigh(x)
A_val, A_vec = np.linalg.eigh(A)
for k in range(2):
    c = x_vec.T @ vC[:, k].reshape(n_mat, n_ph) @ A_vec
    c = c * np.exp(1j * np.outer(x_val, A_val))
    c = (x_vec @ c @ A_vec.T).ravel()
    assert abs(abs(np.vdot(vM[:, k], c)) - 1) < 1e-7

F_full = np.kron(I_m, F)
A_full = np.kron(I_m, A)
d_full = np.kron(-x, I_p)
N_full = np.kron(I_m, number)
E_full = F_full - 4 * pi * d_full / volume


def mean(op, v):
    return np.vdot(v, op @ v).real


def rms(op, v):
    return np.linalg.norm(op @ v)


gC, gM = vC[:, 0], vM[:, 0]
dip = mean(d_full, gM)
F_C, F_M, E_M = mean(F_full, gC), mean(F_full, gM), mean(E_full, gM)
shift = 4 * pi * dip / volume
assert abs(dip) > 0.1
assert abs(dip - mean(d_full, gC)) < 1e-6
assert abs(F_C) < 1e-7 and abs(E_M) < 1e-7
assert abs(F_M - shift) < 1e-7

rms_C, rms_F, rms_E = rms(F_full, gC), rms(F_full, gM), rms(E_full, gM)
assert abs(rms_C - rms_E) < 1e-7
nC, nM = mean(N_full, gC), mean(N_full, gM)
field_energy = volume / (8 * pi) * (rms_E**2 + omega**2 * rms(A_full, gM)**2)
n_from_E = field_energy / omega - 0.5
assert abs(n_from_E - nC) < 1e-6


def element(op, v):
    return np.vdot(v[:, 0], op @ v[:, 1])


# transition between the two lowest coupled states
gap = eM[1] - eM[0]
rate_A = 1j * gap * element(A_full, vM)       # matrix element of -dA/dt
F01, E01 = element(F_full, vM), element(E_full, vM)
F01_C = element(F_full, vC)
assert abs(E01 - rate_A) < 1e-6
assert abs(F01 - rate_A) > 1e-3
assert abs(abs(F01_C) - abs(E01)) < 1e-6

# force on the electron; in the multipolar picture p is the velocity
p_dot = -1j * gap * element(np.kron(p, I_p), vM)
slope01 = element(np.kron(slope, I_p), vM)
force_E, force_F = -slope01 - E01, -slope01 - F01
assert abs(p_dot - force_E) < 1e-6
assert abs(p_dot - force_F) > 1e-3

# ---------- two modes: field shift at a second point ----------
n2 = 16
freqs = np.array([0.5, 0.9])
u_mol = np.array([0.03, 0.02])
u_obs = np.array([-0.01, 0.025])
x_fixed = 1.5
a2, I2 = lowering(n2), np.eye(n2)
modes = [np.kron(a2, I2), np.kron(I2, a2)]
A_mol = sum(np.sqrt(2 * pi / w) * u * (m + m.T)
            for w, u, m in zip(freqs, u_mol, modes))
F_obs = sum(1j * np.sqrt(2 * pi * w) * u * (m - m.T)
            for w, u, m in zip(freqs, u_obs, modes))
U = expm(1j * x_fixed * A_mol)
change = (U @ F_obs @ U.conj().T - F_obs).reshape(n2, n2, n2, n2)
low = change[:4, :4, :4, :4].reshape(16, 16)
two_mode_shift = 4 * pi * x_fixed * np.dot(u_mol, u_obs)
assert np.allclose(low, two_mode_shift * np.eye(16), atol=1e-7)

# ---------- P_perp in space: Gaussian dipole of moment 1, width 1 ----------
mu, w_mu = np.polynomial.legendre.leggauss(200)
t, w_t = np.polynomial.legendre.leggauss(400)
k_val, w_k = 6 * (t + 1), 6 * w_t


def four_pi_P_perp(z):
    angular = np.cos(np.outer(k_val * z, mu)) @ (w_mu * (1 - mu**2))
    return np.sum(w_k * k_val**2 * np.exp(-k_val**2 / 2) * angular) / pi


def coulomb_field(z, h=1e-3):
    def potential(s):
        return erf(s / np.sqrt(2)) / s
    return (potential(z + h) - 2 * potential(z) + potential(z - h)) / h**2


def four_pi_P(z):
    return 4 * pi * np.exp(-z**2 / 2) / (2 * pi)**1.5


for z in (0.7, 1.5, 3.0, 10.0):
    assert abs(four_pi_P_perp(z) - four_pi_P(z) - coulomb_field(z)) < 1e-6
z_far = 10.0
assert abs(four_pi_P_perp(z_far) - 2 / z_far**3) < 1e-7

# ---------- output ----------
au_field = physical_constants["atomic unit of electric field"][0]
half_wave = pi / (fine_structure * omega)
box_shift = 4 * pi * dip / half_wave**3


def show(label, value, unit, fmt=".6f"):
    print(f"{label}: {value:{fmt}} {unit}")


show("mode frequency", omega, "hartree", ".3f")
show("mode volume", volume, "bohr^3", ".1f")
show("A0", A0, "a.u.")
show("omega*A0", omega * A0, "a.u. field")
show("4 pi/volume", 4 * pi / volume, "bohr^-3")
show("ground energy, Coulomb", eC[0], "hartree", ".8f")
show("ground energy, multipolar", eM[0], "hartree", ".8f")
show("ground energy, d^2 dropped", eN[0], "hartree", ".8f")
show("error from dropping d^2", eN[0] - eM[0], "hartree", ".8f")
show("first excitation energy", gap, "hartree")
show("ground mean dipole", dip, "e bohr")
show("4 pi <d>/volume", shift, "a.u. field", ".8f")
show("<F>, Coulomb", abs(F_C), "a.u. field (abs)", ".1e")
show("<F>, multipolar", F_M, "a.u. field", ".8f")
show("<F>, multipolar", F_M * au_field, "V/m", ".4e")
show("<E_perp>, multipolar", abs(E_M), "a.u. field (abs)", ".1e")
show("rms F, Coulomb", rms_C, "a.u. field")
show("rms F, multipolar", rms_F, "a.u. field")
show("rms E_perp, multipolar", rms_E, "a.u. field")
show("<a^dag a>, Coulomb", nC, "(number)")
show("<a^dag a>, multipolar", nM, "(number)")
show("photon number from E_perp, multipolar", n_from_E, "(number)")
show("|F01|, Coulomb", abs(F01_C), "a.u. field")
show("|F01|, multipolar", abs(F01), "a.u. field")
show("|E01|, multipolar", abs(E01), "a.u. field")
show("gap*|A01|, multipolar", abs(rate_A), "a.u. field")
show("ratio |F01|/|E01|, multipolar", abs(F01) / abs(E01), "", ".4f")
show("|dp/dt 01|", abs(p_dot), "a.u. force")
show("|force 01| with E_perp", abs(force_E), "a.u. force")
show("|force 01| with F", abs(force_F), "a.u. force")
show("half wavelength", half_wave, "bohr", ".2f")
show("shift for same dipole, volume = half wavelength cubed", box_shift, "a.u. field", ".3e")
show("two-mode: electron position", x_fixed, "bohr", ".2f")
show("two-mode: shift of F, matrix", low[0, 0].real, "a.u. field", ".8f")
show("two-mode: shift, formula", two_mode_shift, "a.u. field", ".8f")
print("Gaussian dipole: moment 1 e bohr, width 1 bohr, on axis")
for z in (1.5, z_far):
    show(f"z={z} bohr, 4 pi P", four_pi_P(z), "a.u. field", ".3e")
    show(f"z={z} bohr, 4 pi P_perp", four_pi_P_perp(z), "a.u. field")
    show(f"z={z} bohr, E_parallel", coulomb_field(z), "a.u. field")
show("2d/z^3 at z=10 bohr", 2 / z_far**3, "a.u. field")
print("OK")
```

Printed output:

```
mode frequency: 0.500 hartree
mode volume: 1000.0 bohr^3
A0: 0.112100 a.u.
omega*A0: 0.056050 a.u. field
4 pi/volume: 0.012566 bohr^-3
ground energy, Coulomb: 0.24505992 hartree
ground energy, multipolar: 0.24505992 hartree
ground energy, d^2 dropped: 0.23696888 hartree
error from dropping d^2: -0.00809104 hartree
first excitation energy: 0.432896 hartree
ground mean dipole: 0.471324 e bohr
4 pi <d>/volume: 0.00592284 a.u. field
<F>, Coulomb: 5.6e-17 a.u. field (abs)
<F>, multipolar: 0.00592284 a.u. field
<F>, multipolar: 3.0456e+09 V/m
<E_perp>, multipolar: 2.2e-18 a.u. field (abs)
rms F, Coulomb: 0.056577 a.u. field
rms F, multipolar: 0.056918 a.u. field
rms E_perp, multipolar: 0.056577 a.u. field
<a^dag a>, Coulomb: 0.003115 (number)
<a^dag a>, multipolar: 0.006195 (number)
photon number from E_perp, multipolar: 0.003115 (number)
|F01|, Coulomb: 0.029875 a.u. field
|F01|, multipolar: 0.039855 a.u. field
|E01|, multipolar: 0.029875 a.u. field
gap*|A01|, multipolar: 0.029875 a.u. field
ratio |F01|/|E01|, multipolar: 1.3341 
|dp/dt 01|: 0.148826 a.u. force
|force 01| with E_perp: 0.148826 a.u. force
|force 01| with F: 0.138846 a.u. force
half wavelength: 861.02 bohr
shift for same dipole, volume = half wavelength cubed: 9.279e-09 a.u. field
two-mode: electron position: 1.50 bohr
two-mode: shift of F, matrix: 0.00376991 a.u. field
two-mode: shift, formula: 0.00376991 a.u. field
Gaussian dipole: moment 1 e bohr, width 1 bohr, on axis
z=1.5 bohr, 4 pi P: 2.590e-01 a.u. field
z=1.5 bohr, 4 pi P_perp: 0.283160 a.u. field
z=1.5 bohr, E_parallel: 0.024125 a.u. field
z=10.0 bohr, 4 pi P: 1.539e-22 a.u. field
z=10.0 bohr, 4 pi P_perp: 0.002000 a.u. field
z=10.0 bohr, E_parallel: 0.002000 a.u. field
2d/z^3 at z=10 bohr: 0.002000 a.u. field
OK
```
